# Worked problem: contact conductance of two bead-blasted nickel plates in vacuum

## Statement

In a vacuum chamber for wafer processing, a heated stage is pressed against a cooling plate. The joint is formed by two flat, bead-blasted nickel plates near room temperature. Heat crosses the joint through the touching asperities; there is no gas in the gaps, and radiation across them is left out of the model.

**Surface readings.** The root-mean-square roughness is $\sigma_1$ = 4 µm on one plate and $\sigma_2$ = 3 µm on the other. The mean absolute slopes of the profiles are $m_1$ = 0.16 and $m_2$ = 0.12.

**Operating conditions.** The apparent contact pressure is $P$ = 2 MPa, and the heat flux is $q$ = 2 W/cm².

**Material parameters.** Both plates have an assumed thermal conductivity $k$ = 70 W/(m K) and an assumed indentation hardness $H$ = 2.5 GPa. The elastic constants of crystalline nickel are $C_{11}$ = 248.1 GPa, $C_{12}$ = 154.9 GPa and $C_{44}$ = 124.2 GPa (room temperature, compiled values listed by Blaschke).

The contact conductance is defined as $h=q/\Delta T$. Here $\Delta T$ is the temperature step obtained by extrapolating the linear profiles deep inside the two plates to the interface.

1. Derive $h$ for Gaussian surfaces whose asperities flow plastically.
2. Find the separation of the mean planes, the density and size of the contact spots, $h$ and $\Delta T$.
3. Compare the result with the power law $h=c\,k_s(m/\sigma)(P/H)^{b}$, where $c$ = 1.25 and $b$ = 0.95. Find the pressure that lowers the step to 2 K.
4. Derive the elastic counterpart and use it to test the premise of plastic flow.

## Solution

### 1. Derivation of the conductance

**One equivalent surface.** Let the two height profiles be independent, isotropic, stationary Gaussian random functions. The gap between the plates depends on the sum of the two heights, each measured from its mean plane towards the other plate. Two rough surfaces can therefore be replaced by one rough surface facing a smooth plane. The variances of independent heights add, and so do those of independent slopes. For a Gaussian slope the mean absolute value is proportional to the standard deviation, so

$$
\sigma=\sqrt{\sigma_1^2+\sigma_2^2},\qquad m=\sqrt{m_1^2+m_2^2}.
$$

The smooth plane lies at a height $Y=\lambda\sigma$ above the mean plane of the equivalent surface.

**Force balance.** Contact is assigned to all places where the undeformed equivalent surface would rise above the plane. The real contact area $A_r$, as a fraction of the apparent area $A$, is then the upper tail of the height distribution:

$$
\frac{A_r}{A}=\int_\lambda^\infty\frac{e^{-u^2/2}}{\sqrt{2\pi}}\,du
=\frac12\,\mathrm{erfc}\!\left(\frac{\lambda}{\sqrt2}\right).
$$

If every spot flows plastically and carries the mean pressure $H$, the force balance $PA=HA_r$ gives

$$
\frac PH=\frac12\,\mathrm{erfc}\!\left(\frac{\lambda}{\sqrt2}\right). \tag{1}
$$

**Conductance of one spot.** Consider a circular spot of radius $a$ on a half-space of conductivity $k_1$, with the rest of the surface insulated. From the electrified-disc problem, the flux that keeps the disc isothermal while it carries a total heat flow $Q$ is

$$
q(r)=\frac{Q}{2\pi a\sqrt{a^2-r^2}}.
$$

A point source $dQ$ on the insulated surface raises the temperature at distance $r$ by $dQ/(2\pi k_1r)$. At the centre of the disc the total rise is

$$
\int_0^a\frac{q(r)\,2\pi r\,dr}{2\pi k_1 r}
=\frac{Q}{2\pi k_1a}\int_0^a\frac{dr}{\sqrt{a^2-r^2}}
=\frac{Q}{4k_1a}.
$$

Each side thus contributes a resistance $1/(4k_ia)$. The two sides are in series:

$$
\frac1{4k_1a}+\frac1{4k_2a}=\frac1{2k_sa},\qquad
k_s=\frac{2k_1k_2}{k_1+k_2}.
$$

An isolated spot has the conductance $2k_sa$. For equal plates, $k_s=k$.

**Neighbouring spots.** With many spots, each one is fed by its own share of the apparent area, a tube of radius $b_t$. Let $\epsilon=a/b_t$. The model multiplies the constriction resistance by the closure factor

$$
\psi=(1-\epsilon)^{3/2},\qquad \epsilon=\sqrt{A_r/A}=\sqrt{P/H}.
$$

This factor equals 1 for an isolated spot and 0 when the spot fills its tube. The same factor is applied to all spots. With $n$ spots per unit apparent area and mean radius $\bar a$,

$$
h=\frac{2k_s\,n\bar a}{\psi}. \tag{2}
$$

The conductance therefore requires the product $2n\bar a$, which follows from counting the spots along a straight line.

**Counting spots along a line.** A straight line in the contact plane meets a disc of radius $a$ if the centre of the disc lies within $a$ on either side of the line. Per unit length the line therefore meets $2n\bar a$ discs.

The same number is the rate at which the height profile along the line crosses the level $Y$ upwards, since each run above the plane begins with one such crossing. At a given point of a stationary Gaussian profile, height and slope are independent. Let their densities be $f(z)$ and $g(s)$. An upward crossing with slope $s>0$ occurs within $dx$ if the height at the start lies between $Y-s\,dx$ and $Y$. The crossing rate is

$$
\nu=f(Y)\int_0^\infty s\,g(s)\,ds=f(Y)\,\frac m2,
\qquad f(Y)=\frac{e^{-\lambda^2/2}}{\sqrt{2\pi}\,\sigma}.
$$

The factor $1/2$ arises because upward slopes supply half of the mean absolute slope. Hence

$$
2n\bar a=\nu=\frac{m}{\sigma}\,\frac{e^{-\lambda^2/2}}{2\sqrt{2\pi}}. \tag{3}
$$

**Result.** Inserting (3) into (2) gives the Cooper–Mikic–Yovanovich conductance:

$$
\boxed{\;\frac{h\sigma}{k_sm}=\frac{e^{-\lambda^2/2}}{2\sqrt{2\pi}\,\bigl(1-\sqrt{P/H}\bigr)^{3/2}},
\qquad \frac PH=\frac12\,\mathrm{erfc}\!\left(\frac{\lambda}{\sqrt2}\right)\;} \tag{4}
$$

The separation $\lambda$ serves as a parameter that links conductance and pressure.

### 2. Numbers for the joint

**Equivalent surface.** The readings combine to

- $\sigma$ = 5.00 µm,
- $m$ = 0.200,
- $k_sm/\sigma$ = (70 W/(m K)) × 0.200 / (5.00 µm) = 2.80 × 10⁶ W/(m² K).

The last quantity is the scale on which $h$ is measured.

**Separation.** The pressure ratio is $P/H$ = (2 MPa)/(2.5 GPa) = 8.00 × 10⁻⁴, which is also the fraction of the apparent area in real contact. Equation (1) then has the root $\lambda$ = 3.156. The mean planes are separated by $Y=\lambda\sigma$ = 15.8 µm.

**Spots.** Suppose, for an estimate of size, that all spots have the same radius. Then $n\pi a^2=P/H$ and $2na=\nu$, which give

$$
a=\frac{2}{\pi\nu}\,\frac PH,\qquad n=\frac{\pi\nu^2}{4}\,\frac HP.
$$

Equation (3) yields $\nu$ = 54.9 m⁻¹. The radius is $a$ = 9.28 µm, and there are $n$ = 2.95 spots per mm².

**Conductance.** The closure factor is $\psi$ = 0.9579, and the right-hand side of (4) is 0.00143. Therefore

$h$ = (2.80 × 10⁶ W/(m² K)) × 0.00143 = **4010 W/(m² K)**.

**Temperature step.** The flux is $q$ = 2.00 × 10⁴ W/m², so

$\Delta T=q/h$ = **4.99 K**.

The joint has the same resistance per unit area as a solid layer of the plate material of thickness $k/h$ = 17.5 mm.

### 3. Power law and required pressure

**Local exponent.** Write $p=P/H$ and $\varphi=e^{-\lambda^2/2}/\sqrt{2\pi}$. From (1), $dp/d\lambda=-\varphi$, while $d\varphi/d\lambda=-\lambda\varphi$. The logarithmic derivative of (4) at fixed $\sigma$, $m$, $k_s$ and $H$ is

$$
\frac{d\ln h}{d\ln P}=\frac{\lambda p}{\varphi}+\frac{3\sqrt p}{4(1-\sqrt p)}. \tag{5}
$$

The first term comes from the number and size of the spots, the second from the closure factor. At the operating point the sum is 0.942, compared with the constant exponent $b$ = 0.95 of the power law.

**Comparison.** The table evaluates both laws at the operating pressure and at a quarter and four times that value.

| $P$ (MPa) | $P/H$ | $\lambda$ | $h$ from (4), W/(m² K) | $h$ from power law, W/(m² K) |
|---:|---:|---:|---:|---:|
| 0.5 | 2.00 × 10⁻⁴ | 3.54 | 1080 | 1070 |
| 2 | 8.00 × 10⁻⁴ | 3.16 | 4010 | 4000 |
| 8 | 0.00320 | 2.73 | 1.48 × 10⁴ | 1.49 × 10⁴ |

At these three pressures the largest relative difference between the two laws is 1.1 percent.

**Required pressure.** A step of 2 K at the given flux requires

$h_r$ = (2.00 × 10⁴ W/m²)/(2 K) = 1.00 × 10⁴ W/(m² K).

In units of $k_sm/\sigma$ this is 0.00357. Solving (4) for the separation gives $\lambda$ = 2.861, and (1) then gives

$P_r$ = **5.28 MPa**.

The inverted power law,

$$
P_r=H\left(\frac{h_r\sigma}{c\,k_sm}\right)^{1/b},
$$

gives 5.25 MPa. The conductance has to rise by a factor 2.49, and the pressure by the larger factor 2.64.

### 4. The elastic counterpart and the test of plastic flow

**Shape of the high asperities.** The elastic law is derived to leading order for large $\lambda$. Let $\sigma_s$ be the standard deviation of the profile slope; for a Gaussian slope $m=\sigma_s\sqrt{2/\pi}$. Around a point of height $Y$, the mean shape of the surface is $Y\rho(r)$, where the normalised autocorrelation begins as $\rho=1-\sigma_s^2r^2/(2\sigma^2)$. The asperities that reach the plane are thus paraboloids of curvature

$$
\kappa=\frac{\lambda\sigma_s^2}{\sigma}.
$$

Their number falls with height as $e^{-z^2/(2\sigma^2)}$ times a power of $z$. The excess height $\delta=z-Y$ therefore has an exponential distribution with mean $d=\sigma/\lambda$. The product $\kappa d=\sigma_s^2$ does not depend on the separation.

**Hertz contact.** For independent spots, Hertz theory gives the contact area and the load of a paraboloid:

$$
\pi a_e^2=\frac{\pi\delta}{\kappa},\qquad
W=\frac{4E'}{3}\,\frac{\delta^{3/2}}{\sqrt\kappa},\qquad
\frac1{E'}=\frac{1-\nu_1^2}{E_1}+\frac{1-\nu_2^2}{E_2},
$$

where $E_i$ and $\nu_i$ are Young's moduli and Poisson's ratios. The plane would cut the undeformed paraboloid over the area $2\pi\delta/\kappa$. Elastic spots thus cover half of the geometric area, and their radii are smaller by $\sqrt2$.

The averages over the exponential distribution are $\langle\delta\rangle=d$ and $\langle\delta^{3/2}\rangle=\tfrac34\sqrt\pi\,d^{3/2}$. The total load divided by the total contact area is the effective elastic hardness:

$$
H_e=\frac{\langle W\rangle}{\pi\langle\delta\rangle/\kappa}
=E'\sqrt{\frac{\kappa d}{\pi}}=\frac{E'\sigma_s}{\sqrt\pi}=\frac{E'm}{\sqrt2}. \tag{6}
$$

Halving the area in (1) and dividing the radii in (3) by $\sqrt2$ gives the elastic law:

$$
\frac P{H_e}=\frac14\,\mathrm{erfc}\!\left(\frac\lambda{\sqrt2}\right),\qquad
\frac{h_e\sigma}{k_sm}=\frac{e^{-\lambda^2/2}}{4\sqrt\pi\,\bigl(1-\sqrt{P/H_e}\bigr)^{3/2}}. \tag{7}
$$

The elastic law thus differs from (4) in its prefactors as well as in the hardness.

**Modulus of the plates.** The plates are treated as isotropic polycrystals with randomly oriented grains. For a cubic crystal the bulk modulus and the Voigt and Reuss shear moduli are

$$
B=\frac{C_{11}+2C_{12}}3,\quad
G_V=\frac{C_{11}-C_{12}+3C_{44}}5,\quad
G_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.
$$

The values are $B$ = 186 GPa, $G_V$ = 93.2 GPa and $G_R$ = 74.5 GPa. The Hill average $G=(G_V+G_R)/2$ is 83.9 GPa. With

$$
E=\frac{9BG}{3B+G},\qquad \nu_P=\frac{3B-2G}{2(3B+G)},
$$

Young's modulus is 219 GPa and Poisson's ratio is 0.304. For two equal plates $E'=E/[2(1-\nu_P^2)]$ = 120 GPa, and (6) gives $H_e$ = 17.0 GPa.

**Test.** The elastic mean pressure $H_e$ exceeds the assumed hardness $H$ by a factor 6.82. The pressure varies from spot to spot, so the test is made for the distribution. The mean pressure on one Hertz spot is

$$
\frac{W}{\pi a_e^2}=\frac{4E'}{3\pi}\sqrt{\kappa\delta}.
$$

It reaches $H$ at the excess height $\delta=td$ with

$$
t=\left(\frac{3\pi H}{4E'\sigma_s}\right)^2=\frac{9\pi}{16}\left(\frac H{H_e}\right)^2.
$$

Since the area of a spot is proportional to $\delta$, the fraction of the elastic contact area that would stay below $H$ is

$$
\int_0^t u\,e^{-u}\,du=1-(1+t)e^{-t}.
$$

Here $t$ = 0.0380, and the fraction is 7.1 × 10⁻⁴. The remaining 99.93 percent of the contact area computed elastically would carry a spot pressure above $H$. For these model plates the plastic law (4) is therefore the consistent choice.

**Effect of the choice.** At the same pressure, the elastic law (7) has the separation $\lambda$ = 3.50 and gives $h_e$ = 886 W/(m² K), which is 0.221 times the plastic result.

## Results

For the model joint at 2 MPa, the contact conductance is 4010 W/(m² K) and the temperature step is 4.99 K. Lowering the step to 2 K at the same flux requires 5.28 MPa. These values rest on the assumed conductivity and hardness, Gaussian surfaces, plastic spots at pressure $H$, and the closure $\psi=(1-\sqrt{P/H})^{3/2}$.